# Thermal nickel vacancies in stoichiometric B2 NiAl from triple defects

A diffusion calculation for a NiAl layer needs a vacancy fraction on the nickel sublattice, and the person setting it up must decide how closely the composition has to be specified. If heat alone made many vacancies, "50 at.% aluminium" would be a sufficient statement of the composition. If it made few, even a small error in composition could change the vacancy fraction substantially. The decision depends on the number of thermal vacancies at stoichiometry, estimated here at 1300 K.

## The estimate on the back of an envelope

In the perfect B2 crystal, nickel fills one simple cubic sublattice and aluminium fills the other. A triple defect consists of two vacancies on the nickel sublattice and one nickel atom on an aluminium site, called a nickel antisite. Let

- $x$ be the fraction of nickel-sublattice sites that are vacant,
- $a$ be the fraction of aluminium-sublattice sites that hold nickel,
- $E=2.0$ eV be the energy to form one whole triple defect with its three members far apart.

The energy belongs to the set of three, not to each vacancy. The formation entropy, meaning the part that does not come from the choice of sites, is set to zero. The members do not interact, and the work done against the ambient pressure is neglected.

The three members are free to wander apart, so each contributes its own concentration to the law of mass action. For dilute defects,

$$x^2a=K,\qquad K=e^{-E/kT}.$$

Two vacancies accompany each antisite, and the two sublattices have equally many sites, so $a=x/2$. Then

$$\frac{x^3}{2}=K,\qquad x=2^{1/3}e^{-E/3kT}.$$

At 1300 K, $kT=0.11203$ eV and $E/3kT=5.951$. Hence

$$x=1.260\times2.603\times10^{-3}=3.28\times10^{-3}.$$

About 0.33% of the nickel sites are vacant, or one in 305. The exponent contains $E/3$ because one payment of $E$ buys three defects that are placed independently.

## Atom balance and the extra cell

The short argument assumed the mass-action law. It can be derived by counting arrangements, provided that the number of atoms, rather than the number of lattice sites, is held fixed.

Let each sublattice have $N$ sites, with $v$ nickel vacancies and $m$ nickel antisites. The numbers of atoms are

$$N_{\rm Ni}=N-v+m,\qquad N_{\rm Al}=N-m.$$

At stoichiometry these are equal, so $-v+m=-m$ and $v=2m$. The two-to-one ratio is therefore imposed by composition once these are the only defects. It does not require the three members to stay together.

Let there be $N_0$ atoms of each kind and $n$ triple defects, so that $m=n$ and $v=2n$. The aluminium balance gives $N_0=N-n$, or

$$N=N_0+n.$$

Each triple defect adds one unit cell to the crystal. A nickel atom leaves its own site and occupies the aluminium site of the new cell. The site it left and the nickel site of the new cell are the two vacancies. Reaching equilibrium therefore requires places where lattice sites can be created, such as surfaces, grain boundaries or dislocations, and enough time for the vacancies to spread from them.

## Minimizing the free energy

The vacancies can be placed on the nickel sublattice, and the antisites on the aluminium sublattice, in

$$W=\binom{N}{2n}\binom{N}{n}$$

ways. For large numbers, Stirling's formula $\ln M!\simeq M\ln M-M$ applies. The terms linear in the numbers cancel within each binomial coefficient, leaving

$$\begin{aligned}
\ln W={}&2N\ln N-2n\ln(2n)-(N-2n)\ln(N-2n)\\
&-n\ln n-(N-n)\ln(N-n).
\end{aligned}$$

Since $N=N_0+n$, we have $N-2n=N_0-n$ and $N-n=N_0$. The last term is therefore constant. The derivatives of the other terms with respect to $n$, at fixed $N_0$, are

$$\begin{aligned}
\frac{d}{dn}\,[2N\ln N]&=2\ln N+2,\\
\frac{d}{dn}\,[-2n\ln(2n)]&=-2\ln(2n)-2,\\
\frac{d}{dn}\,[-(N_0-n)\ln(N_0-n)]&=\ln(N_0-n)+1,\\
\frac{d}{dn}\,[-n\ln n]&=-\ln n-1.
\end{aligned}$$

The constants add to zero, and

$$\frac{d\ln W}{dn}=\ln\frac{N^2(N_0-n)}{(2n)^2n}.$$

The free energy relative to the perfect crystal is $G=nE-kT\ln W$. Setting $dG/dn=0$ gives

$$\frac{(2n)^2n}{N^2(N_0-n)}=e^{-E/kT}=K.$$

Now divide numerator and denominator by $N^3$. With $x=2n/N$, the numerator becomes $x^2(x/2)$. The denominator becomes $(N_0-n)/N=(N-2n)/N=1-x$. The result is

$$\boxed{\frac{x^3}{2(1-x)}=e^{-E/kT}}$$

The left side rises steadily from zero as $x$ grows towards one, so there is one solution. Below it $dG/dn$ is negative and above it positive, which makes it a minimum of $G$.

To see the size of the correction, write $x_0=(2K)^{1/3}$ for the dilute result. Then $x=x_0(1-x)^{1/3}\simeq x_0(1-x_0/3)$ to first order in $x_0$. The numbers are

$$x\simeq3.280\times10^{-3}\,(1-0.0011)=3.276\times10^{-3}.$$

The dilute formula is high by 0.11% of the result, far less than the uncertainty from the energy. The antisite fraction is $a=x/2=1.64\times10^{-3}$. Counted over the sites of both sublattices, the vacancy fraction is also $x/2$, because the aluminium sublattice has no vacancies in this model.

## Temperature, energy and entropy

Take the logarithm of the boxed equation and write $\beta=1/kT$:

$$3\ln x-\ln(1-x)=\ln2-\beta E.$$

Differentiate with respect to $\beta$ at fixed $E$. Since $dx/d\beta=x\,d\ln x/d\beta$,

$$\left(3+\frac{x}{1-x}\right)\frac{d\ln x}{d\beta}=-E,
\qquad
-\frac{d\ln x}{d\beta}=\frac{E}{3+x/(1-x)}.$$

At 1300 K this apparent energy is 0.666 eV, very nearly $E/3$. It describes the number of vacancies. The activation energy of diffusion also contains the cost of moving atoms. With $E$ still held at 2.0 eV, the boxed equation gives $x=5.5\times10^{-4}$ at 1000 K and $1.0\times10^{-2}$ at 1600 K.

At stoichiometry, an error in $E$ is also divided by three in the exponent. Changing $E$ by 0.2 eV at 1300 K changes $x$ by a factor of about

$$e^{0.2/(3\times0.11203)}=1.81.$$

The full equation gives $5.9\times10^{-3}$ for 1.8 eV and $1.8\times10^{-3}$ for 2.2 eV.

A formation entropy $S$ per triple defect replaces $E$ by $E-TS$, which multiplies the dilute result by $e^{S/3k}$. A trial value $S=3k$ would raise $x$ by a factor of 2.7. The assumption of no formation entropy is thus a substantial part of the estimate.

## A small departure from stoichiometry

Let $y$ be the atom fraction of aluminium. Dividing the atom numbers by $N$ gives

$$y=\frac{1-a}{(1-x+a)+(1-a)}=\frac{1-a}{2-x}.$$

Therefore $2y-1=[2-2a-(2-x)]/(2-x)$, or

$$x-2a=(2y-1)(2-x).$$

The equilibrium condition must also be freed from the assumption $v=2m$. At fixed atom numbers, forming one more triple defect changes $v$ by 2, $m$ by 1 and $N$ by 1. It changes $N-v$ by $-1$ and leaves $N-m$ unchanged. The same differentiation as before, now starting from $\binom{N}{v}\binom{N}{m}$, gives

$$E=kT\ln\frac{N^2(N-v)}{v^2m},\qquad
\frac{x^2a}{1-x}=K.$$

Solving this numerically together with the composition condition at 1300 K gives:

| Aluminium, at.% | Vacant fraction of nickel sites |
|---|---|
| 49.9 | $2.35\times10^{-3}$ |
| 50.0 | $3.28\times10^{-3}$ |
| 50.1 | $5.26\times10^{-3}$ |

A shift of 0.1 at.% lowers $x$ by 28% on the nickel-rich side and raises it by 61% on the aluminium-rich side, relative to the stoichiometric value. Excess aluminium is accommodated by leaving nickel sites empty. Excess nickel supplies antisites, and the mass-action law then requires fewer vacancies.

The required precision follows from a small deviation $\delta=y-1/2$. For $x\ll1$, the composition condition becomes $a=(x-4\delta)/2$, and mass action gives

$$x^3-4\delta x^2=2K.$$

Differentiate with respect to $\delta$ and then set $\delta=0$. This gives $3x^2\,dx/d\delta=4x^2$, so the first change in $x$ is $4\delta/3$. To first order, keeping it below 10% of $x$ requires

$$|\delta|<\frac34\times0.10\times3.28\times10^{-3}
=2.5\times10^{-4},$$

or about 0.025 at.%. At these two limits the full equation gives a rise of 11% on the aluminium-rich side and a fall of 9% on the nickel-rich side. In this model, at 1300 K and with $E=2.0$ eV, the nominal label "50 at.%" is a sufficient input for ten per cent accuracy only if the composition is known about that well. An error of 0.2 eV in $E$ would still change $x$ by much more than ten per cent.

Far enough on the aluminium-rich side, $a$ becomes negligible and $x\simeq4\delta$: composition sets the vacancy content, with little dependence on temperature. Far enough on the nickel-rich side, $a\simeq2|\delta|$ and $x\simeq\sqrt{K/(2|\delta|)}$, so the apparent energy becomes $E/2$. Both limits assume that the defects remain dilute and non-interacting, and that aluminium antisites and aluminium vacancies stay negligible.

## What if the three members attract?

Consider first a constraint stronger than attraction: every triple defect is required to be compact, with both vacancies next to the antisite. An aluminium site has eight nearest nickel sites, so two vacancies can be placed in $\binom82=28$ ways. For $n$ dilute complexes the number of arrangements is approximately $(28N)^n/n!$. Its logarithm has the derivative $\ln(28N/n)$ to leading order, and minimizing the free energy gives $n/N=28K$. Each complex holds two vacancies, so

$$x_{\rm compact}=56K=56\times1.764\times10^{-8}=9.9\times10^{-7}.$$

Here 2.0 eV has been reassigned to the compact complex. The result is over three thousand times smaller than for separated members, because the complex has one position to choose instead of three. The description "only triple defects" therefore needs the further statement that the members are free.

That drop comes from forbidding the members to separate, not from attraction as such. If separation is allowed and its energy is held fixed, attraction raises the vacancy fraction. Suppose that each vacancy next to an antisite lowers the energy by $b$, while the energy of separated members stays at 2.0 eV. Let $z$ be the vacancy fraction on nickel sites away from antisites. A neighbouring site then has the vacancy fraction $ze^{b/kT}$, as long as this is small. The eight neighbours contribute an excess of

$$q=8z\left(e^{b/kT}-1\right)$$

vacancies per antisite. To the same order, the choice of having a vacancy nearby multiplies the statistical weight of an antisite by $1+q$. Thus

$$a=\frac{K}{z^2}(1+q),\qquad x=z+qa.$$

Stoichiometry still demands $x=2a$, so $z=(2-q)a$. Substitution gives

$$a^3=K\frac{1+q}{(2-q)^2}.$$

For a trial attraction $b=0.2$ eV, $e^{b/kT}=5.96$. Using the unperturbed value $z=3.28\times10^{-3}$ gives $q=0.130$. Without attraction $a^3=K/4$, so the ratio of the new $x$ to the old one is

$$\left[\frac{4(1.130)}{(1.870)^2}\right]^{1/3}=1.09.$$

In this treatment the attraction raises the vacancy fraction by about 9%, to $3.6\times10^{-3}$. Each antisite has been given its own shell of neighbours. Including the nickel sites that nearby antisites share, with $b$ gained for each vacancy-antisite contact, brings the rise to about 10%, and the gap widens for stronger attraction. These figures describe the dilute arrangement only. If the attraction added up over all contacts without limit, a region with every nickel site vacant and every aluminium site holding nickel would gain $8b$ per cell. At 1300 K such a region becomes favourable above $b\approx0.17$ eV, so at the trial value the dilute state of this simple model is only metastable. The estimate presumes that the attraction does not keep adding up in dense clusters.

## Defects that were left out

Aluminium vacancies and aluminium antisites have been excluded by assumption. A threshold for their importance can be found without knowing their energies, by asking how low those energies would have to be.

Let $s$ be the vacant fraction of aluminium sites. A Schottky pair, one vacancy on each sublattice, has energy $E_S$ and obeys $xs=e^{-E_S/kT}$ in the dilute limit. For $s$ to reach $0.01x$,

$$E_S=-kT\ln(0.01x^2)=1.80\ \text{eV}.$$

Let $c$ be the fraction of nickel sites that hold aluminium. Exchanging a nickel and an aluminium atom costs $E_X$ and gives $ac=e^{-E_X/kT}$. With $a=x/2$, the fraction $c$ reaches $0.01x$ when

$$E_X=-kT\ln(0.005x^2)=1.88\ \text{eV}.$$

These thresholds hold at stoichiometry and 1300 K, where higher energies make the defects rarer still. Away from stoichiometry the shares change. With the same two energies, aluminium vacancies reach about 12% of $x$ at 49 at.% aluminium, and aluminium antisites about 10% of $x$ at 51 at.%. Each aluminium antisite takes the place of two vacancies, so at 51 at.% $x$ drops from 0.039 to 0.033, about 16%. At stoichiometry, if both sat at their one-per-cent levels, equal atom numbers would require $x+2c=s+2a$, hence $a=1.01x/2$. Mass action would then give $1.01x^3=2K$, and $x$ would fall by only 0.3%.

## Beside the real material

B2 NiAl exists over a range of compositions on both sides of 50 at.%, with nickel vacancies accommodating excess aluminium and nickel antisites accommodating excess nickel. It is used in protective coatings on nickel alloys, where 1300 K is a relevant high temperature. The energy of 2.0 eV is a supplied round value, not one calculated here for the compound. With a rough lattice parameter of 0.29 nm and one nickel site per cell, the estimate corresponds to

$$\frac{3.28\times10^{-3}}{(0.29\times10^{-7}\ \text{cm})^3}
=1.3\times10^{20}\ \text{cm}^{-3}.$$

A growing or interdiffusing layer has a composition gradient, so exact stoichiometry cannot hold throughout it. The table shows how far a departure of just 0.1 at.% moves the answer. For such a layer, the vacancy fraction should be computed from the local composition together with the temperature. The single value of 0.33% is the model's estimate for the place where the layer passes through stoichiometry at 1300 K, if the defects there are in local equilibrium. It carries the uncertainties in energy and formation entropy described above.
